# Apparent Thermionic Barrier of a Contact with Gaussian Local Barriers: verification in Python

```python
# Result under test: patches with Gaussian barriers (mean, sigma), conducting
# in parallel by thermionic emission, act like one uniform barrier
#     phi_ap = mean - sigma^2 / (2 kT).
# Symbols: phi = barrier energy (eV), kT = thermal energy (eV), bias in volts,
# phi_star = mean - sigma^2/kT = centre of the current-weighted distribution,
# xi = bulk conduction-band edge minus bulk Fermi level (eV).
# Current densities are in A/cm^2.
import numpy as np
from scipy.constants import h, hbar, k, e, m_e, epsilon_0, pi
from scipy.integrate import quad, trapezoid
from scipy.special import ndtr, expit

mean, sigma = 0.80, 0.070
mass_ratio, eps_r = 0.30, 10.0
donors = 1e17            # cm^-3
bias = 0.10              # V
patches = 10**6
patch_width = 1.0        # micrometre
k_eV = k / e
mass = mass_ratio * m_e
A_rich = mass * e * k**2 / (2 * pi**2 * hbar**3) * 1e-4   # A cm^-2 K^-2


def law(T):
    return mean - sigma**2 / (2 * k_eV * T)


def centre(T):
    return mean - sigma**2 / (k_eV * T)


def area_density(phi):
    return np.exp(-(phi - mean)**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * pi))


def patch_current(phi, T, V):
    kT = k_eV * T
    return A_rich * T**2 * np.exp(-phi / kT) * np.expm1(V / kT)


grid = np.linspace(mean - 14 * sigma, mean + 10 * sigma, 12001)


def diode_current(T, V):
    return trapezoid(area_density(grid) * patch_current(grid, T, V), grid)


def apparent_barrier(T, V):
    return k_eV * T * np.log(patch_current(0.0, T, V) / diode_current(T, V))


# --- Single patch: flux from momentum-space integration, Fermi occupation ---
nodes, weights = np.polynomial.legendre.leggauss(100)
u = 4.5 * (nodes + 1)
w = 4.5 * weights


def one_way_flux(phi, T):
    p_th = np.sqrt(2 * mass * k * T)
    pz, pr = np.meshgrid(u, u, indexing="ij")
    occupation = expit(-(pz**2 + pr**2 + phi / (k_eV * T)))
    integrand = 2 * pi * pr * pz * occupation
    integral = np.einsum("i,j,ij->", w, w, integrand)
    return e * 2 / h**3 * p_th**4 / mass * integral * 1e-4


for T in (200.0, 300.0, 400.0):
    net = one_way_flux(mean - bias, T) - one_way_flux(mean, T)
    assert abs(net / patch_current(mean, T, bias) - 1) < 1e-6

# --- Apparent barrier from the summed current, several T and biases ---
temperatures = (200.0, 250.0, 300.0, 350.0, 400.0)
for T in temperatures:
    for V in (-0.05, 0.02, bias):
        assert abs(apparent_barrier(T, V) - law(T)) < 1e-8

# --- Current-weighted barrier distribution: centre and width ---
for T in temperatures:
    share = area_density(grid) * patch_current(grid, T, bias)
    share = share / trapezoid(share, grid)
    first = trapezoid(share * grid, grid)
    width = np.sqrt(trapezoid(share * (grid - first)**2, grid))
    assert abs(first - centre(T)) < 1e-8
    assert abs(width - sigma) < 1e-8

# --- Fraction of the ideal current below a cutoff barrier ---
T0 = 300.0
kT0 = k_eV * T0
s0 = sigma / kT0


def fraction_below(cut, T):
    part = quad(lambda x: area_density(x) * patch_current(x, T, bias)
                / diode_current_cache[T], mean - 14 * sigma, cut,
                epsabs=1e-12, epsrel=1e-10, limit=200)[0]
    return part


diode_current_cache = {T: diode_current(T, bias) for T in (200.0, 300.0)}
for T in (200.0, 300.0):
    for shift in (-1.5, -0.5, 0.0, 0.8):
        cut = centre(T) + shift * sigma
        assert abs(fraction_below(cut, T) - ndtr(shift)) < 1e-7
half_area = quad(area_density, mean - 14 * sigma, centre(T0),
                 epsabs=1e-13)[0]
assert abs(half_area / ndtr(-s0) - 1) < 1e-6

# --- Richardson plot: local slope and intercept by finite differences ---
def richardson_ordinate(beta):
    T = 1 / (k_eV * beta)
    saturation = diode_current(T, bias) / np.expm1(bias * beta)
    return np.log(saturation / T**2)


beta0, step = 1 / kT0, 0.1
slope = (richardson_ordinate(beta0 + step)
         - richardson_ordinate(beta0 - step)) / (2 * step)
activation = -slope
A_false = np.exp(richardson_ordinate(beta0) - slope * beta0)
assert abs(activation - centre(T0)) < 1e-7
assert abs(A_false / (A_rich * np.exp(-s0**2 / 2)) - 1) < 1e-5

# --- Mean and sigma recovered from currents at two temperatures ---
Ta, Tb = 250.0, 350.0
xa, xb = 1 / (2 * k_eV * Ta), 1 / (2 * k_eV * Tb)
ba, bb = apparent_barrier(Ta, bias), apparent_barrier(Tb, bias)
variance_found = (bb - ba) / (xa - xb)
mean_found = ba + variance_found * xa
assert abs(np.sqrt(variance_found) - sigma) < 1e-6
assert abs(mean_found - mean) < 1e-6

# --- Uniform distribution of equal variance: the Gaussian matters ---
def uniform_reduction(s):
    # reduction in units of kT, for sigma = s kT, by direct averaging
    a = np.sqrt(3) * s
    average = quad(lambda x: np.exp(-x) / (2 * a), -a, a,
                   epsabs=1e-13, epsrel=1e-12)[0]
    return np.log(average)


a0 = np.sqrt(3) * s0
assert abs(uniform_reduction(s0) - np.log(np.sinh(a0) / a0)) < 1e-9
assert abs(uniform_reduction(0.1) / (0.1**2 / 2) - 1) < 2e-3
assert uniform_reduction(s0) < 0.8 * s0**2 / 2

# --- Bulk Fermi level, cutoff barrier and depletion width ---
def band_density(T):
    return 2 * (mass * k * T / (2 * pi * hbar**2))**1.5 * 1e-6   # cm^-3


def bulk_xi(T):
    return k_eV * T * np.log(band_density(T) / donors)


for T in (200.0, 300.0):
    p_th = np.sqrt(2 * mass * k * T)
    filled = expit(-(u**2 + bulk_xi(T) / (k_eV * T)))
    density = 2 / h**3 * 4 * pi * p_th**3 * np.sum(w * u**2 * filled) * 1e-6
    # Fermi statistics lower the density by about donors/(2.83 band_density)
    assert abs(density / donors - 1) < 0.02

bending = mean - bulk_xi(T0) - bias
e2_gauss = e / (4 * pi * epsilon_0) * 100                      # eV cm
depletion = np.sqrt(eps_r * bending / (2 * pi * e2_gauss * donors))   # cm
x = np.linspace(0, depletion * 1e-2, 2001)
field = e * donors * 1e6 * (x[-1] - x) / (eps_r * epsilon_0)
assert abs(trapezoid(field, x) / bending - 1) < 1e-6
assert depletion * 1e4 < 0.2 * patch_width
tail = {}
for T in (200.0, 300.0):
    tail[T] = ndtr((bulk_xi(T) + bias - centre(T)) / sigma)
    assert tail[T] < 1e-4

# --- Finite number of patches: scatter between diodes ---
def scatter(s, count):
    return np.sqrt(np.expm1(s**2) / count)


rng = np.random.default_rng(12345)
small = np.array([np.exp(-rng.standard_normal((1000, 200))).mean(axis=1)
                  for _ in range(20)]).ravel()
# 20000 sample diodes: the sampled rms is good to about one percent
assert abs(small.std() / small.mean()
           / scatter(1.0, 200) - 1) < 0.05

samples = 61
ratio = {200.0: [], 300.0: []}
for _ in range(samples):
    deviation = rng.standard_normal(patches)
    for T in ratio:
        s = sigma / (k_eV * T)
        ratio[T].append(np.exp(-s * deviation - s**2 / 2).mean())
median = {T: np.median(ratio[T]) for T in ratio}
assert abs(median[300.0] - 1) < 0.03
assert median[200.0] < 0.95

# --- Printed numbers ---
print(f"mean barrier = {mean:.3f} eV")
print(f"standard deviation sigma = {sigma*1e3:.1f} meV")
print(f"effective mass = {mass_ratio:.2f} electron masses")
print(f"dielectric constant = {eps_r:.1f}")
print(f"donor density = {donors:.1e} cm^-3")
print(f"forward bias = {bias:.2f} V")
print(f"Richardson constant A = {A_rich:.2f} A cm^-2 K^-2")
print("T (K), kT (meV), phi_ap law (eV), phi_ap summed (eV), phi_star (eV)")
for T in temperatures:
    print(f"{T:.0f}  {k_eV*T*1e3:.3f}  {law(T):.4f}  "
          f"{apparent_barrier(T, bias):.4f}  {centre(T):.4f}")
print("The following values are at 300 K unless another T is given")
print(f"sigma/kT = {s0:.3f}")
reduction = mean - apparent_barrier(T0, bias)
print(f"barrier reduction = {reduction*1e3:.2f} meV = {reduction*e:.3e} J")
J = diode_current(T0, bias)
J_uniform = patch_current(mean, T0, bias)
print(f"current density, Gaussian contact = {J:.3e} A/cm^2")
print(f"current density, uniform contact at mean = {J_uniform:.3e} A/cm^2")
print(f"current enhancement = {J/J_uniform:.2f}")
print(f"area carrying half the current = {half_area*100:.3f} percent")
print(f"Richardson activation energy = {activation:.4f} eV")
print(f"false Richardson constant = {A_false:.3f} A cm^-2 K^-2")
print(f"false/true Richardson constant = {A_false/A_rich:.4f}")
print(f"mean recovered from 250 and 350 K = {mean_found:.4f} eV")
print(f"sigma recovered = {np.sqrt(variance_found)*1e3:.2f} meV")
print(f"reduction, uniform distribution = "
      f"{uniform_reduction(s0)*kT0*1e3:.2f} meV")
print(f"conduction-band density N_c = {band_density(T0):.3e} cm^-3")
print(f"band bending at mean barrier = {bending:.4f} eV")
print(f"depletion width = {depletion*1e7:.1f} nm")
print(f"patch width = {patch_width:.1f} micrometre")
print(f"patches per diode = {patches:.0e}")
print(f"random diodes sampled = {samples}")
for T in (200.0, 300.0):
    s = sigma / (k_eV * T)
    shift = -k_eV * T * np.log(median[T]) * 1e3
    print(f"{T:.0f} K: xi = {bulk_xi(T):.4f} eV, "
          f"cutoff barrier = {bulk_xi(T)+bias:.4f} eV")
    print(f"{T:.0f} K: ideal current below cutoff, fraction = {tail[T]:.2e}")
    print(f"{T:.0f} K: relative rms scatter = {scatter(s, patches):.4f}")
    print(f"{T:.0f} K: median current / law = {median[T]:.3f}")
    print(f"{T:.0f} K: median phi_ap minus law = {shift:.2f} meV")
print("all good")
```

Running it gives:

```
mean barrier = 0.800 eV
standard deviation sigma = 70.0 meV
effective mass = 0.30 electron masses
dielectric constant = 10.0
donor density = 1.0e+17 cm^-3
forward bias = 0.10 V
Richardson constant A = 36.05 A cm^-2 K^-2
T (K), kT (meV), phi_ap law (eV), phi_ap summed (eV), phi_star (eV)
200  17.235  0.6578  0.6578  0.5157
250  21.543  0.6863  0.6863  0.5726
300  25.852  0.7052  0.7052  0.6105
350  30.161  0.7188  0.7188  0.6375
400  34.469  0.7289  0.7289  0.6578
The following values are at 300 K unless another T is given
sigma/kT = 2.708
barrier reduction = 94.77 meV = 1.518e-20 J
current density, Gaussian contact = 2.161e-04 A/cm^2
current density, uniform contact at mean = 5.527e-06 A/cm^2
current enhancement = 39.09
area carrying half the current = 0.339 percent
Richardson activation energy = 0.6105 eV
false Richardson constant = 0.922 A cm^-2 K^-2
false/true Richardson constant = 0.0256
mean recovered from 250 and 350 K = 0.8000 eV
sigma recovered = 70.00 meV
reduction, uniform distribution = 63.37 meV
conduction-band density N_c = 4.123e+18 cm^-3
band bending at mean barrier = 0.6038 eV
depletion width = 81.7 nm
patch width = 1.0 micrometre
patches per diode = 1e+06
random diodes sampled = 61
200 K: xi = 0.0536 eV, cutoff barrier = 0.1536 eV
200 K: ideal current below cutoff, fraction = 1.16e-07
200 K: relative rms scatter = 3.8208
200 K: median current / law = 0.862
200 K: median phi_ap minus law = 2.56 meV
300 K: xi = 0.0962 eV, cutoff barrier = 0.1962 eV
300 K: ideal current below cutoff, fraction = 1.62e-09
300 K: relative rms scatter = 0.0391
300 K: median current / law = 0.998
300 K: median phi_ap minus law = 0.05 meV
all good
```
